# Brillouin-zone integration with shifted FFT grids, symmetry reduction and adaptive refinement: a program that tests the result

```python
# Brillouin-zone averages of a Wannier model on a mesh N = n*M per axis, factored into
# M^2 shifts x times an n x n FFT grid: s = (x+m)/n, k = 2 pi s/a, G(x) = mean_m F.
# Under test: exact factorisation with folding of R mod n; flop cost per k-point
# 8 N_R/P + 5 log2 P (P = n^2); symmetry reduction and its conditions; uniform-mesh error
# -(1/2) sum_{p!=0} exp(-kappa N |p|); refined-mesh error -sum eta^4 lap(G)/24 (eta = cell side).
# Model: H = d.sigma, d_xy = sum (A/2)(R_xy/|R|) sin kR, d_z = -delta + sum (A/2)(1-cos kR),
# A = t exp(1-|R|), |R_i| <= L. F = 2 pi Omega/a^2 (lower band), average = Chern number C.
# Near k=0: d = (v kx, v ky, -delta + beta k^2). Internally lengths are in units of a.
import time
import numpy as np
from scipy import fft as sfft, constants as sc

a_bohr, t, L, NF, LMAX = 5.0, 0.05, 7, 16, 9
delta, delta_wide = 0.001, 0.02
R = np.array([(i, j) for i in range(-L, L + 1) for j in range(-L, L + 1)])
NR = len(R)
r = np.hypot(R[:, 0], R[:, 1])
nz = r > 0
A = np.where(nz, t * np.exp(1 - r), 0.0)

def model(dl):
    c = np.zeros((3, NR), complex)
    c[0, nz] = -0.5j * A[nz] * R[nz, 0] / r[nz]
    c[1, nz] = -0.5j * A[nz] * R[nz, 1] / r[nz]
    c[2] = -A / 2
    c[2, ~nz] = -dl + A.sum() / 2
    return np.vstack([c, 1j * R[:, 0] * c, 1j * R[:, 1] * c])   # d, d_x d, d_y d

def grid(n):
    return np.stack(np.meshgrid(np.arange(n), np.arange(n), indexing="ij"), -1).reshape(-1, 2)

def direct(co, s):
    return np.exp(2j * np.pi * s @ R.T) @ co.T

def fold(vals, n1, n2):
    idx = (R[:, 0] % n1) * n2 + R[:, 1] % n2
    box = np.zeros(vals.shape[:2] + (n1 * n2,), complex)
    if len(np.unique(idx)) == NR:
        box[:, :, idx] = vals
    else:
        np.add.at(box, (slice(None), slice(None), idx), vals)
    return box.reshape(vals.shape[:2] + (n1, n2))

def fields(co, s, n1=NF, n2=NF):
    vals = np.exp(2j * np.pi * s @ R.T)[:, None, :] * co[None]
    return sfft.ifft2(fold(vals, n1, n2), norm="forward")

def berry(f):
    d, p, q = f[:, 0:3], f[:, 3:6], f[:, 6:9]
    trip = (d[:, 0] * (p[:, 1] * q[:, 2] - p[:, 2] * q[:, 1])
            + d[:, 1] * (p[:, 2] * q[:, 0] - p[:, 0] * q[:, 2])
            + d[:, 2] * (p[:, 0] * q[:, 1] - p[:, 1] * q[:, 0]))
    return trip / (2 * (d ** 2).sum(1) ** 1.5)

def G(co, s, n1=NF, n2=NF):
    return np.concatenate([2 * np.pi * berry(fields(co, s[i:i + 256], n1, n2).real).mean((1, 2))
                           for i in range(0, len(s), 256)])

rot, mir = np.array([[0, -1], [1, 0]]), np.array([[-1, 0], [0, 1]])
C4V = np.array([np.linalg.matrix_power(rot, i) @ m for i in range(4) for m in (np.eye(2, dtype=int), mir)])
TRIV = np.eye(2, dtype=int)[None]

def merge(pos, mult, P, group):
    im = np.einsum("gab,nb->gna", group, pos) % P
    code, first, inv = np.unique((im[..., 0] * P + im[..., 1]).min(0), return_index=True, return_inverse=True)
    return np.stack(np.divmod(code, P), 1), np.bincount(inv.ravel(), mult), code, first

def integrate(co, M, tau=np.inf, offset=0.0, group=C4V):
    P = M * 3 ** LMAX
    pos, mult, code, _ = merge(grid(M) * 3 ** LMAX, np.ones(M * M), P, group)
    lev = np.zeros(len(pos), int)
    val = G(co, pos / (P * NF))
    nev = len(pos)
    while True:
        eta = 1.0 / (M * 3.0 ** lev)
        sel = eta ** 2 * np.abs(val + offset) > tau
        if not sel.any():
            break
        assert lev[sel].max() < LMAX
        step = 3 ** (LMAX - lev[sel] - 1)
        ch = (pos[sel][:, None, :] + (grid(3) - 1)[None] * step[:, None, None]).reshape(-1, 2)
        cp, cm, cc, first = merge(ch, np.repeat(mult[sel], 9), P, group)
        known = dict(zip(code[sel].tolist(), val[sel].tolist()))
        cv = np.array([known.get(c, np.nan) for c in cc.tolist()])
        new = np.isnan(cv)
        cv[new] = G(co, cp[new] / (P * NF))
        nev += int(new.sum())
        cl = np.repeat(lev[sel] + 1, 9)[first]
        pos, mult = np.vstack([pos[~sel], cp]), np.r_[mult[~sel], cm]
        code, lev, val = np.r_[code[~sel], cc], np.r_[lev[~sel], cl], np.r_[val[~sel], cv]
    assert abs((mult * eta ** 2).sum() - 1) < 1e-12
    return (mult * eta ** 2 * val).sum(), nev, (pos / P, mult, eta, val, lev)

co = model(delta)
v, beta = (A * r).sum() / 4, (A * r ** 2).sum() / 8
kappa = delta / np.sqrt(v * v - 2 * beta * delta)
print(f"a = {a_bohr} bohr, t = {t} Ha, delta = {delta} Ha, L = {L}, N_R = {NR}, n = {NF}")
print(f"gap 2 delta = {2*delta:.4f} Ha = {2*delta*sc.physical_constants['Hartree energy in eV'][0]:.4f} eV")
print(f"v = {v*a_bohr:.4f} Ha bohr, beta = {beta*a_bohr**2:.3f} Ha bohr^2")
print(f"kappa = {kappa/a_bohr:.4e} 1/bohr, kappa*a = {kappa:.5f}")

# Berry curvature: Kubo formula with diagonalisation; Chern number from plaquette phases
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
mat = lambda c: np.einsum("kj,jab->kab", c, sig)
sp = np.vstack([np.random.default_rng(1).random((20, 2)), [[0, 0], [3e-4, -2e-4]]])
f = direct(co, sp)
assert np.abs(f.imag).max() < 1e-12
E, U = np.linalg.eigh(mat(f[:, :3]))
Vx, Vy = (U.conj().transpose(0, 2, 1) @ mat(f[:, i:i + 3]) @ U for i in (3, 6))
kubo = -2 * (Vx[:, 0, 1] * Vy[:, 1, 0]).imag / (E[:, 0] - E[:, 1]) ** 2
assert np.allclose(kubo, berry(f.real), rtol=1e-8, atol=1e-10)
print(f"Omega(Gamma) = {kubo[20]*a_bohr**2:.4e} bohr^2")

def chern_links(c, N=64):
    u = np.linalg.eigh(mat(direct(c, grid(N) / N)[:, :3]))[1][:, :, 0].reshape(N, N, 2)
    lx, ly = ((u.conj() * np.roll(u, -1, ax)).sum(-1) for ax in (0, 1))
    return -np.angle(lx * np.roll(ly, -1, 0) * np.roll(lx, -1, 1).conj() * ly.conj()).sum() / (2 * np.pi)
C = round(chern_links(co))
assert abs(chern_links(co) - C) < 1e-9 and C == -1
print(f"C (plaquettes, 64x64) = {C}; sigma_xy = {-C} e^2/h = {-C*sc.e**2/sc.h:.5e} S")

# factorisation against direct summation, with timing
M = 8
pts = (grid(M)[:, None, :] + M * grid(NF)[None]).reshape(-1, 2)
assert len(np.unique(pts[:, 0] * M * NF + pts[:, 1])) == (M * NF) ** 2 and pts.max() == M * NF - 1
t0 = time.perf_counter(); fd = direct(co, pts / (M * NF)); t1 = time.perf_counter()
ff = fields(co, grid(M) / (M * NF)); t2 = time.perf_counter()
dev = np.abs(ff.reshape(M * M, 9, -1).transpose(0, 2, 1).reshape(-1, 9) - fd).max()
assert dev < 1e-12 and (t1 - t0) > 2 * (t2 - t1)
print(f"128x128 mesh, 9 fields: max|FFT-direct| = {dev:.1e} a-scaled Ha, time ratio = {(t1-t0)/(t2-t1):.0f}")
K = np.array([[0.031, 0.077]])
ref = direct(co, K + grid(8) / 8).T.reshape(9, 8, 8)
good = np.abs(fields(co, K, 8, 8)[0] - ref)[:3].max()
late = np.exp(2j * np.pi * grid(8) @ K[0]).reshape(8, 8)
bad = np.abs(sfft.ifft2(fold(co[None], 8, 8)[0] * late, norm="forward") - ref)[:3].max()
assert good < 1e-13 and bad > 1e-4
print(f"n = 8 < 2L+1: phase then fold, error {good:.1e} Ha; fold then phase, error {bad:.3e} Ha")

# executed flop counts on a 64x64 mesh for one matrix element
flops = [0]
def fft_counted(x):
    n = x.shape[-1]
    if n == 1:
        return x
    e, o = fft_counted(x[..., ::2]), fft_counted(x[..., 1::2])
    tw = np.exp(2j * np.pi * np.arange(n // 2) / n) * o
    up, dn = e + tw, e - tw
    flops[0] += 6 * tw.size + 2 * up.size + 2 * dn.size
    return np.concatenate([up, dn], -1)
N = 64
h12 = (co[0] - 1j * co[1])[None]
ref = direct(h12, grid(N) / N).reshape(N, N)
cost = {}
for n in (1, 2, 4, 8, 16, 32, 64):
    M = N // n
    vals = np.exp(2j * np.pi * grid(M) @ R.T / N)[:, None, :] * h12[None]
    flops[0] = 6 * vals.size + 2 * vals.size
    out = fft_counted(fft_counted(fold(vals, n, n)[:, 0]).swapaxes(1, 2)).swapaxes(1, 2)
    assert np.abs(out.reshape(M, M, n, n).transpose(2, 0, 3, 1).reshape(N, N) - ref).max() < 1e-12
    cost[n] = flops[0] / N ** 2
    assert abs(cost[n] - (8 * NR / n ** 2 + 5 * np.log2(n ** 2))) < 1e-9
    print(f"n = {n:2d}: executed flops per k = {cost[n]:.2f}")
Pstar = 8 * np.log(2) * NR / 5
best = min(cost, key=cost.get)
assert best == min(cost, key=lambda n: abs(np.log(n * n / Pstar))) == NF
print(f"P* = {Pstar:.1f}, best n = {best}, direct/factored flops = {cost[1]/cost[best]:.1f}")
ph = np.exp(2j * np.pi * np.outer(np.arange(N), np.arange(-L, L + 1)) / N)
hm = h12.reshape(2 * L + 1, 2 * L + 1)
T1, T2, cnt = np.zeros((N, 2 * L + 1), complex), np.zeros((N, N), complex), 0
for i in range(2 * L + 1):
    T1 += ph[:, i, None] * hm[i][None]; cnt += 8 * T1.size
for i in range(2 * L + 1):
    T2 += T1[:, i, None] * ph[None, :, i]; cnt += 8 * T2.size
assert np.abs(T2 - ref).max() < 1e-12
assert abs(cnt / N ** 2 - 8 * ((2 * L + 1) + NR / N)) < 1e-9 and cnt / N ** 2 > cost[NF]
print(f"axis-by-axis sum, 64x64: flops per k = {cnt/N**2:.1f}")
n3, c3 = (2 * L + 1) ** 3, 8 * (2 * L + 1) ** 3 / NF ** 3 + 5 * np.log2(NF ** 3)
print(f"3D by formula, N_R = {n3}, P = {NF**3}: {c3:.1f} vs {8*n3} flops per k, ratio {8*n3/c3:.0f}")

# symmetry reduction of shifts
for M in (5, 8):
    full = 2 * np.pi * berry(direct(co, grid(M * NF) / (M * NF)).real).mean()
    red, nev, _ = integrate(co, M)
    assert abs(full - red) < 1e-9 * abs(full)
    print(f"M = {M}: {nev} of {M*M} shifts, C_N = {red:.6f} (direct full mesh {full:.6f})")
K = np.array([[0.05, 0.01]])
sq = abs(G(co, K)[0] - G(co, K @ rot.T)[0])
rect = abs(G(co, K, 16, 8)[0] - G(co, K @ rot.T, 16, 8)[0])
assert sq < 1e-10 and rect > 1e-3
print(f"|G(K)-G(C4 K)|: 16x16 grid {sq:.1e}, 16x8 grid {rect:.4f}")
def vv(f):
    nd = np.sqrt((f[:, :3] ** 2).sum(1))
    w = np.stack([-(f[:, :3] * f[:, i:i + 3]).sum(1) / nd for i in (3, 6)], 1) * a_bohr
    return w[:, :, None] * w[:, None, :]
M = 8
pos, mult, _, _ = merge(grid(M), np.ones(M * M), M, C4V)
raw = np.einsum("k,kab->ab", mult / M ** 2, vv(fields(co, pos / (M * NF)).real).mean((3, 4)))
sym = np.einsum("gai,ij,gbj->ab", C4V, raw, C4V) / len(C4V)
fullT = vv(fd.real).mean(0)
assert np.abs(sym - fullT).max() < 1e-11 and np.abs(raw - fullT).max() > 1e-6
print(f"<vx vx> = {fullT[0,0]:.6f}, <vx vy> = {fullT[0,1]:.1e} (Ha bohr)^2, full mesh")
print(f"unsymmetrised: xx {raw[0,0]:.6f}, yy {raw[1,1]:.6f}, xy {raw[0,1]:.6f} (Ha bohr)^2")

# uniform-mesh error against the aliasing law
pn = np.hypot(*(grid(61) - 30).T)
pn = pn[pn > 0]
law = lambda N: -0.5 * np.exp(-kappa * N * pn).sum()
for M in (32, 64, 128):
    val, nev, _ = integrate(co, M)
    assert abs((val - C) / law(M * NF) - 1) < 0.02
    print(f"N = {M*NF}: {nev} shifts, C_N - C = {val-C:.5e}, law {law(M*NF):.5e}")

# adaptive refinement from M = 8
res = {}
for tau in (1.8e-3, 2e-4):
    val, nev, cells = integrate(co, 8, tau)
    Mu = next(m for m in range(8, 600) if abs(law(m * NF)) <= abs(val - C))
    nu = len(merge(grid(Mu), np.ones(Mu * Mu), Mu, C4V)[0])
    res[tau] = (val - C, nev, Mu, nu, cells)
    print(f"tau = {tau:.1e}: error {val-C:.4e}, {nev} shifts, depth {cells[4].max()}, cells {cells[1].sum():.0f}")
    print(f"   equal-error uniform mesh: N = {Mu*NF}, {nu} shifts, ratio {nu/nev:.1f}")
coarse, fine = res[1.8e-3], res[2e-4]
assert 5 < coarse[0] / fine[0] < 15 and 5 < fine[1] / coarse[1] < 15
assert coarse[3] > 5 * coarse[1] and fine[3] > 2 * fine[1]
print(f"tau ratio 9: error ratio {coarse[0]/fine[0]:.2f}, shift ratio {fine[1]/coarse[1]:.2f}")
eu = integrate(co, fine[2])[0] - C
assert abs(eu / law(fine[2] * NF) - 1) < 0.02
print(f"uniform N = {fine[2]*NF} run: error {eu:.4e}")
x, mult, eta, val, _ = fine[4]
h = eta / 4
lap = (sum(G(co, (x + h[:, None] * np.array(e)) / NF) for e in ((1, 0), (-1, 0), (0, 1), (0, -1))) - 4 * val) / h ** 2
pred = -(mult * eta ** 4 * lap).sum() / 24
assert abs(pred / fine[0] - 1) < 0.1
print(f"-sum eta^4 lap G/24 = {pred:.4e} against true error {fine[0]:.4e}")
nosym, nall, _ = integrate(co, 8, 1.8e-3, group=TRIV)
assert abs(nosym - C - coarse[0]) < 1e-10
print(f"tau = 1.8e-03 without symmetry: error {nosym-C:.4e}, {nall} shifts")
vb, nb, _ = integrate(co, 8, 0.25, offset=-1000.0)
assert nb > coarse[1] and abs(vb - C) > 3 * abs(coarse[0])
print(f"constant -1000 added to F, tau = 0.25: error {vb-C:.4e}, {nb} shifts")
cw = model(delta_wide)
assert round(chern_links(cw)) == C
u0, n0, _ = integrate(cw, 16)
u1, n1, _ = integrate(cw, 16, 5e-3)
assert abs(u1 - C) > 20 * abs(u0 - C)
print(f"delta = {delta_wide} Ha, M = 16: uniform error {u0-C:.3e} ({n0} shifts)")
print(f"   after refinement, tau = 5.0e-03: error {u1-C:.3e} ({n1} shifts)")

# hexagonal lattice: parallelogram cells are not invariant under C6v
lat = np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
ops = []
for i in range(6):
    c, s = np.cos(i * np.pi / 3), np.sin(i * np.pi / 3)
    for m in (np.eye(2), np.diag([1.0, -1.0])):
        g = lat @ np.array([[c, -s], [s, c]]) @ m @ np.linalg.inv(lat)
        assert np.allclose(g, np.rint(g))
        ops.append(np.rint(g).astype(int))
C6V = np.array(ops)
keep = np.array([g for g in C6V if (np.abs(g).sum(1) == 1).all()])
star = np.array([[1, 0], [0, 1], [1, -1]])
Gh = lambda y: 2 * np.cos(2 * np.pi * y @ star.T).sum(-1)
y0 = np.array([0.13, 0.37])
assert all(abs(Gh(g @ y0) - Gh(y0)) < 1e-12 for g in C6V)
def hex_sum(group, m):
    pos, mult, _, _ = merge(grid(2), np.ones(4), 2, group)
    sub = ((grid(m) + 0.5) / m - 0.5) / 2
    return sum(w / 4 * Gh(p / 2 + sub).mean() for p, w in zip(pos, mult))
s = 2 / np.pi
h1, h6, h2 = hex_sum(C6V, 1), hex_sum(C6V, 243), hex_sum(keep, 243)
assert abs(h1) < 1e-12 and abs(h6 - (s - s * s)) < 1e-4 and abs(h2) < 1e-10 and len(keep) == 4
print(f"hexagonal, C6v: unrefined {h1:.1e}, refined {h6:.5f}, s - s^2 = {s-s*s:.5f}")
print(f"hexagonal, cell-preserving subgroup of order {len(keep)}: refined {h2:.1e}")
print("checks complete")
```

Output:

```
a = 5.0 bohr, t = 0.05 Ha, delta = 0.001 Ha, L = 7, N_R = 225, n = 16
gap 2 delta = 0.0020 Ha = 0.0544 eV
v = 2.0736 Ha bohr, beta = 15.423 Ha bohr^2
kappa = 4.8400e-04 1/bohr, kappa*a = 0.00242
Omega(Gamma) = -2.1498e+06 bohr^2
C (plaquettes, 64x64) = -1; sigma_xy = 1 e^2/h = 3.87405e-05 S
128x128 mesh, 9 fields: max|FFT-direct| = 7.8e-16 a-scaled Ha, time ratio = 18
n = 8 < 2L+1: phase then fold, error 5.0e-16 Ha; fold then phase, error 2.939e-01 Ha
n =  1: executed flops per k = 1800.00
n =  2: executed flops per k = 460.00
n =  4: executed flops per k = 132.50
n =  8: executed flops per k = 58.12
n = 16: executed flops per k = 47.03
n = 32: executed flops per k = 51.76
n = 64: executed flops per k = 60.44
P* = 249.5, best n = 16, direct/factored flops = 38.3
axis-by-axis sum, 64x64: flops per k = 148.1
3D by formula, N_R = 3375, P = 4096: 66.6 vs 27000 flops per k, ratio 405
M = 5: 6 of 25 shifts, C_N = -84.908775 (direct full mesh -84.908775)
M = 8: 15 of 64 shifts, C_N = -33.490418 (direct full mesh -33.490418)
|G(K)-G(C4 K)|: 16x16 grid 8.9e-16, 16x8 grid 0.3284
<vx vx> = 0.094716, <vx vy> = -1.5e-18 (Ha bohr)^2, full mesh
unsymmetrised: xx 0.090073, yy 0.099359, xy 0.001981 (Ha bohr)^2
N = 512: 153 shifts, C_N - C = -1.69296e+00, law -1.68361e+00
N = 1024: 561 shifts, C_N - C = -2.64483e-01, law -2.63201e-01
N = 2048: 2145 shifts, C_N - C = -1.61196e-02, law -1.60503e-02
tau = 1.8e-03: error 3.6545e-03, 243 shifts, depth 5, cells 1632
   equal-error uniform mesh: N = 2640, 3486 shifts, ratio 14.3
tau = 2.0e-04: error 3.7533e-04, 2034 shifts, depth 6, cells 15296
   equal-error uniform mesh: N = 3568, 6328 shifts, ratio 3.1
tau ratio 9: error ratio 9.74, shift ratio 8.37
uniform N = 3568 run: error -3.6719e-04
-sum eta^4 lap G/24 = 3.7480e-04 against true error 3.7533e-04
tau = 1.8e-03 without symmetry: error 3.6545e-03, 1632 shifts
constant -1000 added to F, tau = 0.25: error 3.0462e-02, 705 shifts
delta = 0.02 Ha, M = 16: uniform error -3.551e-06 (45 shifts)
   after refinement, tau = 5.0e-03: error 1.518e-03 (88 shifts)
hexagonal, C6v: unrefined 0.0e+00, refined 0.23133, s - s^2 = 0.23134
hexagonal, cell-preserving subgroup of order 4: refined -5.6e-17
checks complete
```
